# Complex Bands of GaAs Along [001] in the Spinless sp3s* Model

## Problem

Describe GaAs by the spinless, nearest-neighbour sp3s* model. Each atom carries the orbitals $s,p_x,p_y,p_z,s^*$, and $a=0.565$ nm. Consider states with no wavevector parallel to a (001) contact, $\mathbf k=(0,0,k)$, and allow $k$ to be complex.

1. Find the equations for the complex bands.
2. Decide which valence branch is joined to the conduction edge by a decaying branch through the gap, and where the other valence branches go.
3. Find the largest decay constant $\kappa$ (with $k=i\kappa$) that this branch reaches in the gap and the density decay length there, and judge the number for a real contact.

The inputs are a standard published parameter set, in eV. The suffix $a$ marks the anion (As) and $c$ the cation (Ga).

- Site energies: $E_{sa}=-8.3431$, $E_{pa}=1.0414$, $E_{*a}=8.5914$; $E_{sc}=-2.6569$, $E_{pc}=3.6686$, $E_{*c}=6.7386$.
- Hoppings: $V_{ss}=-6.4513$, $V_{xx}=1.9546$, $V_{xy}=5.0779$, $U=4.4800$ ($s_a$–$p_c$), $W=5.7839$ ($p_a$–$s_c$), $U_*=4.8422$ ($s^*_a$–$p_c$), $W_*=4.8077$ ($p_a$–$s^*_c$).

From an anion, the bonds point along $\boldsymbol\sigma=(1,1,1),(-1,-1,1),(1,-1,-1),(-1,1,-1)$, each of length vector $a\boldsymbol\sigma/4$. One bond contributes $V_{ss}/4$, $U\sigma_i/4$, $-W\sigma_i/4$, $V_{xx}/4$ for equal $p$ orbitals and $V_{xy}\sigma_i\sigma_j/4$ for different ones. The $s^*$ terms follow the pattern of $U$ and $W$; $s^*$ has no other hopping.

## Hints

1. Sum the bond phases first. Which orbitals remain coupled, and how do they behave under the mirrors $x\leftrightarrow y$ and $x\leftrightarrow-y$?
2. Use $x=\sin^2(ka/4)$ as the unknown at a given energy. What sign has $x$ when $k=i\kappa$?
3. Eliminate $s^*$ before taking the determinant of the larger block.
4. Evaluate that determinant at $x=0$ and look at its sign in the gap.

## Solution

### Sorting by symmetry

Let $\theta=ka/4$. The bond sums are
$$\tfrac14\sum e^{i\sigma_z\theta}=\cos\theta,\qquad \tfrac14\sum\sigma_z e^{i\sigma_z\theta}=i\sin\theta .$$
Sums with $\sigma_x$ or $\sigma_y$ vanish, because each takes both signs at fixed $\sigma_z$. On every bond $\sigma_x\sigma_y=\sigma_z$, so $p_x$–$p_y$ hopping survives as $iV_{xy}\sin\theta$. Likewise $\sigma_x\sigma_z=\sigma_y$, so $p_x$–$p_z$ hopping vanishes.

The orbitals $s,p_z,s^*$ are even under both mirrors and form the $\Delta_1$ sector. The combinations $p_x\pm p_y$ are each even under one mirror and odd under the other; they form $\Delta_3$ and $\Delta_4$. The sectors do not mix at any complex $k$ on this line.

For complex $k$ the anion–cation block is $M(\theta)$ and the reverse block is $M(-\theta)^T$. This is the analytic continuation of $M^\dagger$, since the hoppings are real.

### The doublet

For $p_x\pm p_y$ the hopping is $V_{xx}\cos\theta\pm iV_{xy}\sin\theta$, and the reverse hopping has the opposite sign of $i$. Their product gives
$$(E-E_{pa})(E-E_{pc})=V_{xx}^2\cos^2\theta+V_{xy}^2\sin^2\theta=V_{xx}^2+(V_{xy}^2-V_{xx}^2)\,x .$$
For $k=i\kappa$, $\sin(i\kappa a/4)=i\sinh(\kappa a/4)$, so $x=-\sinh^2(\kappa a/4)<0$. Since $V_{xy}^2>V_{xx}^2$, $x$ is negative where the upward parabola on the left lies below $V_{xx}^2$, that is, between its two crossings
$$E=\frac{E_{pa}+E_{pc}}2\pm\sqrt{\Big(\frac{E_{pa}-E_{pc}}2\Big)^2+V_{xx}^2}=0\ \text{and}\ 4.71\ \text{eV}.$$
These are $\Gamma_{15v}$ and $\Gamma_{15c}$. The doublet branches therefore pass through the whole gap without touching the conduction edge.

### The $\Delta_1$ sector

The $s^*_a$ equation reads $(E-E_{*a})\psi_{*a}=iU_*\sin\theta\,\psi_{pc}$. Inserted in the $p_c$ equation, where the reverse hopping is $-iU_*\sin\theta$, it adds $U_*^2x/(E-E_{*a})$ to the $p_c$ energy. The orbital $s^*_c$ acts on $p_a$ in the same way. Define
$$\alpha_s=E-E_{sa},\quad \beta_s=E-E_{sc},\quad \alpha_p=E-E_{pa}-\frac{W_*^2x}{E-E_{*c}},\quad \beta_p=E-E_{pc}-\frac{U_*^2x}{E-E_{*a}} .$$
With $C=\cos\theta$ and $S=\sin\theta$, the remaining hopping blocks are
$$m=\begin{pmatrix}V_{ss}C&iUS\\-iWS&V_{xx}C\end{pmatrix},\qquad \tilde m=\begin{pmatrix}V_{ss}C&iWS\\-iUS&V_{xx}C\end{pmatrix}.$$
Eliminating the anion leaves $\det(\beta-G)=0$ with $G=\tilde m\,\alpha^{-1}m$, where $\alpha$ and $\beta$ are diagonal. Its diagonal elements are
$$G_{11}=\frac{V_{ss}^2C^2}{\alpha_s}+\frac{W^2x}{\alpha_p},\qquad G_{22}=\frac{U^2x}{\alpha_s}+\frac{V_{xx}^2C^2}{\alpha_p}.$$
Both hopping determinants equal $D=V_{ss}V_{xx}C^2-UWx$, so $\det G=D^2/(\alpha_s\alpha_p)$. Expanding $\beta_s\beta_p-\beta_sG_{22}-\beta_pG_{11}+\det G$, multiplying by $\alpha_s\alpha_p$ and setting $C^2=1-x$ gives
$$\begin{aligned}F(E,x)={}&\alpha_p\beta_p\,[\alpha_s\beta_s-V_{ss}^2(1-x)]-x\,(U^2\alpha_p\beta_s+W^2\alpha_s\beta_p)\\&-V_{xx}^2(1-x)\,\alpha_s\beta_s+[V_{ss}V_{xx}(1-x)-UWx]^2=0 .\end{aligned}$$
Because $\alpha_p$ and $\beta_p$ are linear in $x$, this is a cubic in $x$.

### Following the loop

At $x=0$ the cubic factorizes:
$$F(E,0)=(\alpha_s\beta_s-V_{ss}^2)(\alpha_p\beta_p-V_{xx}^2).$$
The first factor vanishes at the conduction edge $\Gamma_{1c}=1.55$ eV, the second at $\Gamma_{15v}=0$. Between them both factors are negative, so $F(E,0)>0$. The coefficient of $x^3$ is
$$\frac{V_{ss}^2W_*^2U_*^2}{(E-E_{*c})(E-E_{*a})}>0,$$
since both denominators are negative in the gap. Hence $F\to-\infty$ as $x\to-\infty$, and a negative root must exist at every gap energy.

Uniqueness is a numerical finding. At 801 energies covering the closed gap, the other two roots form a complex pair with $|\mathrm{Im}\,x|\ge0.256$. The single real root is then simple and varies continuously. At each edge $x=0$ is a root, so it must be this one. The conduction edge is thus joined to the $\Delta_1$ branch of $\Gamma_{15v}$. The three upper valence branches all meet at the point $\Gamma_{15v}$ itself; "joined" refers to following one symmetry sector.

Two calculations in real space test this. A transfer matrix from one atomic layer pair to the next has eigenvalues $e^{ika/2}$. At 47 energies between $\Gamma_{15v}$ and $\Gamma_{15c}$ its roots agree with the formulas to $10^{-14}$ in $x$. In a slab of 40 layer pairs at $E=0.829$ eV, an $s$ source on the end layer leaves a tail with $\kappa=1.010$ nm$^{-1}$, whereas a $p_x+p_y$ source gives 2.648 nm$^{-1}$. A tail follows the loop only if its source has a $\Delta_1$ part.

### Numbers

At $E=0.8$ eV the cubic is
$$31.32+1498.27x-1625.75x^2+487.48x^3=0,$$
with real root $x=-0.02045$. Then
$$\kappa=\frac4a\,\mathrm{arsinh}\sqrt{0.02045}=7.08\times0.1425=1.009\ \mathrm{nm^{-1}}.$$
For the doublet, $x=(0.6925-3.8205)/21.965=-0.1424$ and $\kappa=2.612$ nm$^{-1}$.

| $E$ (eV) | loop $\kappa$ (nm$^{-1}$) | doublet $\kappa$ (nm$^{-1}$) |
|---|---|---|
| 0.1 | 0.471 | 1.022 |
| 0.4 | 0.856 | 1.958 |
| 0.8 | 1.009 | 2.612 |
| 1.2 | 0.879 | 3.009 |
| 1.5 | 0.386 | 3.204 |

The loop maximum is $\kappa=1.010$ nm$^{-1}$ at 0.829 eV. The density falls as $e^{-2\kappa z}$, so its decay length there is $1/(2\kappa)=0.495$ nm, or 9.4 bohr. Within the loop this is the shortest length; it diverges at both edges, where $\kappa\to0$.

The maximum can be understood from the edges. Differentiating $F(E,x(E))=0$ gives $dx/dE=-F_E/F_x$, which is $-p=-0.0468$ eV$^{-1}$ at the valence edge and $q=0.0623$ eV$^{-1}$ at the conduction edge. For small real $k$, $x\approx k^2a^2/16$. Comparison with $|E-E_0|=\hbar^2k^2/2m$, where $E_0$ is the edge energy, gives $m=8\hbar^2|dx/dE|/a^2$, hence $0.089\,m_0$ and $0.119\,m_0$. An interpolation with both correct slopes is
$$-\frac1x\approx\frac1{pE}+\frac1{q(E_g-E)} .$$
The right side is smallest when $\sqrt p\,E=\sqrt q\,(E_g-E)$, which gives
$$(-x)_{\max}\approx\frac{E_g}{(1/\sqrt p+1/\sqrt q)^2}.$$
This predicts 1.018 nm$^{-1}$ at 0.831 eV, within 1% of the computed maximum $\kappa$. In this model the maximum lies above midgap because $q>p$; with the measured masses and spin-orbit coupling it lies slightly below midgap.

### Beside a real contact

The model's conduction mass is well above the measured value of roughly $0.07\,m_0$. Putting that mass into the interpolation, with the gap and valence slope fixed, lowers its maximum from 1.018 to 0.893 nm$^{-1}$, so the tail would be about 14% longer if only the conduction mass changed. The same $s$–$p$ coupling also sets the valence slope, however. Strengthening $U$ and $W$ together until the conduction mass is $0.07\,m_0$ lowers the loop maximum to about 0.80 nm$^{-1}$, which makes the tail about 26% longer. Reducing the gap to a rough room-temperature value of 1.42 eV, by shifting the cation $s$ level, gives 0.927 nm$^{-1}$. The value 1.010 nm$^{-1}$ belongs to this parameter set. An eight-band $\mathbf k\cdot\mathbf p$ model with measured masses and spin-orbit splitting gives about 0.85 nm$^{-1}$ for a gap of 1.52 eV and 0.81 nm$^{-1}$ for 1.42 eV. These are 16–20% lower, so a density decay length near 0.6 nm is the better figure for real GaAs at zero parallel wavevector.

Spin-orbit coupling with rough atomic splittings, without refitting, gives 0.988 nm$^{-1}$; this includes the effect of a gap reduced to 1.43 eV. It also changes the selection rule. The two mirrors act on spin as anticommuting operations, so all spin-½ states on the line belong to one two-dimensional representation, and $p_x,p_y$ character (here about 2%) enters the slowest state.

Take a rough barrier $e\phi=0.8$ eV, $N=10^{17}$ donors per cm$^3$ and relative permittivity 13. The depletion width is $w=\sqrt{2\varepsilon\phi/(eN)}=107$ nm, and the peak depletion field is $2\phi/w=0.15$ MV/cm. The potential changes by 7 meV over the decay length, which is small beside the gap. Interface dipoles, defects and intermixing are not included. The loop maximum should not be read as a charge-neutrality level, which involves all parallel wavevectors.

## Variation 1: a lowered $p_z$ level

**Lower $p_z$ by 0.2 eV on both atoms. Does the loop still avoid the doublet?**

The mirrors survive, and the doublet equation is unchanged. In $F$, both $p$ energies drop by 0.2 eV, so the $\Delta_1$ valence edge moves to $-0.2$ eV. At $E=0$ the doublet has $\kappa=0$ while the loop already has $\kappa>0$. Higher in the gap the doublet decays faster, so the branches must cross. They do so at $E=0.056$ eV, with $\kappa=0.768$ nm$^{-1}$. The $\Delta_1$ loop thus passes the topmost valence edge and heads for the lower edge of its own symmetry.

Six transfer-matrix roots share one value of $x$ at the crossing: two from the loop and four from the doublet, counting $\pm k$. A $p_x$–$p_z$ coupling of 0.02 eV on each atom breaks both mirrors. At the same energy the six roots then spread by up to $2\times10^{-3}$ in $x$, against $10^{-16}$ before. A spread at one energy is not proof of an avoided crossing, since a perturbation that keeps the mirrors can also produce it by moving the crossing. The protection follows from the mirrors themselves: while they hold, no term can couple the loop to the doublet.

## Variation 2: a parallel wavevector

**Take $k_x=1$ nm$^{-1}$ at $E=0.829$ eV. Is $\kappa=\sqrt{1.010^2+1^2}=1.42$ nm$^{-1}$?**

The full model gives 1.954 nm$^{-1}$. For a rough estimate at order $k^2$, fold the remote levels into the valence states $(p_x,p_z)$. The $s$-like levels couple to $\mathbf u=(k_x,k_z)$. The $\Gamma_{15c}$ state $p_y$ couples through $V_{xy}$ to $\mathbf v=(k_z,k_x)$. Thus
$$H=-g\,\mathbf u\mathbf u^T-h\,\mathbf v\mathbf v^T .$$
This drops two direct terms of the same order in $k$. One is the isotropic term from $V_{xx}\cos\theta$, of size $V_{xx}^2/V_{xy}^2\approx0.15$ times $h$. The other is the $p_x$–$p_z$ hopping $-V_{xy}\sin(k_xa/4)\sin(k_za/4)$, which adds an off-diagonal term of size $2V_{xx}/V_{xy}\approx0.77$ times $h$, opposite in sign to the folded one. Both ratios refer to $h$ at the valence edge. The condition $\det(E-H)=0$ reads
$$E^2+E(g+h)(k_x^2+k_z^2)+gh\,(k_x^2-k_z^2)^2=0 .$$
At $k_x=0$ the roots are $-k_z^2=E/g=A$ and $E/h=B$; the computed branches fix $A=1.010^2=1.02$ and $B=2.648^2=7.01$ nm$^{-2}$. With $t=-k_z^2$ and $s=k_x^2$, division by $gh$ gives
$$t^2+(2s-A-B)\,t+s^2+(A+B)s+AB=0 .$$
For $s=1$ nm$^{-2}$, $t=3.02\pm2.66i$ nm$^{-2}$, and $\mathrm{Re}\sqrt t=1.88$ nm$^{-1}$, within 4% of the full result. In this estimate the loop and a doublet branch have merged into an oscillating, decaying pair. That happens once $s>(B-A)^2/[8(A+B)]$, or $k_x>0.75$ nm$^{-1}$; in the full model the merging starts later, near $0.88$ nm$^{-1}$. Most of the difference comes from the two dropped terms, which weaken the off-diagonal coupling. Restoring them, with $A$ and $B$ kept, gives $\mathrm{Re}\sqrt t=1.94$ nm$^{-1}$ and merging near $0.84$ nm$^{-1}$. The mirrors no longer forbid it, since $k_x\ne0$ breaks both.

A metal supplies a range of parallel wavevectors. At this one the density decay length is 0.26 nm, about half its value at $k_x=0$.

## Computed results

```
lattice constant a = 0.565 nm (rounded)
site energies s_a, p_a, s*_a = -8.3431, 1.0414, 8.5914 eV
site energies s_c, p_c, s*_c = -2.6569, 3.6686, 6.7386 eV
Vss, Vxx, Vxy = -6.4513, 1.9546, 5.0779 eV
U, W, U*, W* = 4.48, 5.7839, 4.8422, 4.8077 eV
Gamma15v, Gamma1c, Gamma15c = 0.0000, 1.5500, 4.7100 eV
gap = 1.5500 eV
edge slopes dx/dE: Delta1 valence -0.04678, conduction 0.06234, doublet -0.21444 per eV
masses/m0: conduction 0.119, Delta1 valence 0.089, doublet 0.409
E-Ev (eV) | loop x | loop kappa (1/nm) | doublet kappa (1/nm)
0.1 | -0.00443 | 0.471 | 1.022
0.4 | -0.01468 | 0.856 | 1.958
0.8 | -0.02045 | 1.009 | 2.612
1.2 | -0.01549 | 0.879 | 3.009
1.5 | -0.00298 | 0.386 | 3.204
cubic at E-Ev=0.8 eV, coefficients x^0..x^3 (eV^4): 31.32 1498.27 -1625.75 487.48
its roots x: -0.0204+0.0000i 1.6777-0.5721i 1.6777+0.5721i
smallest |Im x| of the other Delta1 pair in gap = 0.256
largest formula-transfer difference in x = 7.5e-15
loop maximum: E-Ev = 0.829 eV, kappa = 1.010 1/nm
density decay length there = 0.495 nm = 9.36 bohr
edge estimate of maximum: 0.831 eV, 1.018 1/nm
slab tail kappa: s source 1.010, px+py source 2.648 1/nm
control: pz lowered by 0.2 eV, crossing at E-Ev = 0.0557 eV, kappa = 0.768 1/nm
root spread at crossing: mirrors kept 1.2e-16, coupling 0.02 eV 2.0e-03
spin-orbit inputs (rough): As 0.42, Ga 0.17 eV; resulting valence splitting 0.365 eV
with spin-orbit: gap 1.429 eV, maximum of slowest kappa 0.988 1/nm
px,py share of that state = 1.87 percent
gap 1.42 eV (rough, 300 K): loop maximum 0.927 1/nm
conduction mass 0.07 m0 (rough): edge estimate 0.893 1/nm
k_parallel = 1.0 1/nm along [100]: slowest kappa 1.954 1/nm
contact inputs (rough): barrier 0.8 eV, donors 1e+17 cm^-3, eps_r 13.0
depletion width 107 nm, peak field 0.149 MV/cm
potential drop over density decay length = 7.4 meV
```
